\section*{Kinchin--Pease displacement number}

\subsection*{Statement}

An atom of a solid receives the kinetic energy $T$ in a collision and starts a cascade among atoms of its own kind. Let $E_d$ be the displacement threshold, and let $\nu(T)$ be the average number of atoms that are off the lattice sites when the cascade has come to rest. Then
\begin{equation}
\nu(T)=
\begin{cases}
0, & T\le E_d,\\
1, & E_d<T\le 2E_d,\\
\dfrac{T}{2E_d}, & T>2E_d .
\end{cases}
\label{kp}
\end{equation}
In the middle range the number is one in every single cascade. Above $2E_d$ it varies from cascade to cascade, and for $T\ge 4E_d$ its variance is
\begin{equation}
\sigma^2(T)=\left(4\ln\tfrac43-1\right)\nu(T).
\label{var}
\end{equation}

The premises are these.
\begin{enumerate}
\item All atoms have the same mass. A moving atom (the projectile) meets one atom at rest on a lattice site (the target) at a time, and the two collide elastically as smooth hard spheres.
\item The impact points are spread uniformly over the collision cross-section. This excludes channelling.
\item A target that receives the energy $E$ leaves its site if $E>E_d$, and it then keeps all of $E$ as kinetic energy. If $E\le E_d$ it stays, and $E$ becomes heat.
\item A projectile that has displaced its target and retains at most $E_d$ occupies the vacated site. A projectile that has not displaced its target and retains at most $E_d$ comes to rest off the lattice sites.
\item Moving atoms lose no energy to electrons, nor any between collisions. They stay inside the solid, different branches of the cascade evolve independently, and no displaced atom returns to a vacancy except by the replacement in premise 4.
\end{enumerate}
The primary recoil is included in the count when it starts. An atom that ends on a site by replacement is not counted as displaced. The five problems below prove both formulas and apply them to a Ge recoil in germanium.

\subsection*{Problem 1: the energy transfer}

A projectile of energy $T$ strikes an equal atom at rest. Show that the transferred energy $E$ is uniformly distributed between $0$ and $T$.

\paragraph{Solution.}
Let $D$ be the distance between the centres at contact, $b$ the impact parameter, and $\psi$ the angle between the incoming velocity $\mathbf v$ and the line of centres at contact. The geometry gives $\sin\psi=b/D$.

Smooth spheres exert a force along the line of centres alone. Along that line the collision is a one-dimensional elastic collision of equal masses, in which the two velocity components are exchanged. The target therefore leaves with speed $v\cos\psi$, and the projectile keeps the perpendicular component $v\sin\psi$. Hence
\begin{equation}
E=T\cos^2\psi=T\left(1-\frac{b^2}{D^2}\right),
\qquad
T-E=T\sin^2\psi .
\label{transfer}
\end{equation}

Uniform impact points on a disc of radius $D$ mean that $b$ is smaller than a given $\beta\le D$ with probability $\beta^2/D^2$. The condition $E>\varepsilon$ is equivalent to $b^2<D^2(1-\varepsilon/T)$, so
\begin{equation}
P(E>\varepsilon)=1-\frac{\varepsilon}{T},
\qquad 0\le\varepsilon\le T .
\end{equation}
The probability density of $E$ is the negative derivative of this expression, which is the constant $1/T$. The diameter $D$ has cancelled, so the density remains $1/T$ if $D$ is chosen as a function of $T$. By symmetry of the uniform density, the retained energy $T-E$ has the same distribution as $E$.

\subsection*{Problem 2: one displaced atom below twice the threshold}

Let $N(T)$ be the number of displaced atoms in a single cascade. Show that $N(T)=1$ for $E_d<T\le 2E_d$, and that $N(T)<T/E_d$ for $T>2E_d$.

\paragraph{Solution.}
Count the atoms that are off the lattice sites, whether moving or at rest. The primary has left its site, so the count starts at one. A collision of a projectile of energy $T'$ with transfer $E$ has one of three outcomes:
\begin{itemize}
\item $E>E_d$ and $T'-E>E_d$: the target leaves its site and the projectile moves on. The count rises by one.
\item $E>E_d$ and $T'-E\le E_d$: the target leaves its site and the projectile fills it. The count is unchanged.
\item $E\le E_d$: the target stays, and the projectile remains off the lattice sites. The count is unchanged.
\end{itemize}
The first outcome requires $T'=E+(T'-E)>2E_d$. If the primary starts with $T\le 2E_d$, no moving atom ever has more than $2E_d$, and the count remains one.

Now let $T>2E_d$. Follow each moving atom until its energy first falls to $2E_d$ or below, passing from the projectile to the target when a replacement occurs. A collision at $T'>2E_d$ cannot leave both partners with $E_d$ or less, because their energies add up to $T'$. Every branch therefore arrives in the range between $E_d$ and $2E_d$ with more than $E_d$, and from there it contributes one displaced atom.

The branches share at most the energy $T$, so their number is smaller than $T/E_d$. They also end: in each collision the larger of $E$ and $T'-E$ is at most $3T'/4$ with probability $1/2$, so with probability one a branch reaches $2E_d$ after finitely many collisions. This proves the bound.

\subsection*{Problem 3: the balance equation}

Show that for $T>2E_d$ the average $\nu(T)$ of $N(T)$ obeys
\begin{equation}
\nu(T)=\frac{2}{T}\left[E_d+\int_{2E_d}^{T}\nu(E)\,dE\right].
\label{balance}
\end{equation}

\paragraph{Solution.}
Set $N(E)=0$ for $E\le E_d$, which describes a target that stays on its site. Consider the first collision of the primary. For $T>2E_d$ the three outcomes of Problem 2 are all covered by
\begin{equation}
N(T)=N_1(E)+N_2(T-E),
\label{split}
\end{equation}
where $N_1$ and $N_2$ belong to the target and the projectile:
\begin{itemize}
\item If both energies exceed $E_d$, two cascades continue, and their counts add.
\item If $T-E\le E_d$, then $E>E_d$. The projectile fills the vacated site and contributes zero, as equation \eqref{split} says.
\item If $E\le E_d$, then $T-E>E_d$. The target contributes zero, and the projectile continues as a displaced atom of energy $T-E$.
\end{itemize}
Averaging equation \eqref{split} with the density $1/T$ from Problem 1 gives
\begin{equation}
\nu(T)=\frac1T\int_0^T\left[\nu(E)+\nu(T-E)\right]dE
=\frac2T\int_0^T\nu(E)\,dE ,
\end{equation}
since the substitution $E\to T-E$ turns the second term into the first. The integrand is $0$ up to $E_d$ and $1$ from $E_d$ to $2E_d$, so this part of the integral equals $E_d$. What remains is equation \eqref{balance}.

The condition $T>2E_d$ is needed. Below it both partners can end with at most $E_d$. Equation \eqref{split} would then give zero, whereas premise 4 leaves the projectile as one displaced atom.

\subsection*{Problem 4: the displacement number and its spread}

(a) Solve equation \eqref{balance}. (b) Derive the variance \eqref{var} for $T\ge4E_d$.

\paragraph{Solution of (a).}
By Problem 2, $\nu$ is bounded on every finite energy interval. The integral in equation \eqref{balance} is then a continuous function of $T$, hence $\nu$ is continuous for $T>2E_d$, and hence the integral is differentiable. Multiplying by $T$ and differentiating gives
\begin{equation}
\nu+T\,\frac{d\nu}{dT}=2\nu
\quad\Longrightarrow\quad
\frac{d}{dT}\left(\frac{\nu}{T}\right)=0 .
\end{equation}
So $\nu=cT$ with a constant $c$. As $T$ approaches $2E_d$ from above, the integral in equation \eqref{balance} vanishes and $\nu\to 2E_d/(2E_d)=1$. This fixes $c=1/(2E_d)$, and
\begin{equation}
\nu(T)=\frac{T}{2E_d},\qquad T>2E_d .
\end{equation}
Together with Problem 2 this proves equation \eqref{kp}.

\paragraph{Solution of (b).}
Measure energies in units of the threshold, $x=T/E_d$ and $y=E/E_d$, and write $\nu(x)$ for the average in this variable. Let $M(x)$ be the average of $N^2$. Square equation \eqref{split}. For a given transfer the two branches are independent, so the average of $N_1N_2$ is the product of the averages. With $M=1$ for $1<x\le2$,
\begin{equation}
xM(x)=2+2\int_2^xM(y)\,dy+2C(x),
\qquad
C(x)=\int_0^x\nu(y)\,\nu(x-y)\,dy .
\label{second}
\end{equation}
Inserting the three ranges of $\nu$ into $C$ yields
\begin{equation}
C(x)=
\begin{cases}
x-2, & 2\le x\le3,\\[2pt]
\tfrac12x^2-2x+\tfrac52, & 3\le x\le4,\\[2pt]
\tfrac1{24}x^3-\tfrac16, & x\ge4 .
\end{cases}
\end{equation}
In the last range, for example, the two end pieces give $\int_1^2(x-y)\,dy$ together, and the middle piece is $\tfrac14\int_2^{x-2}y(x-y)\,dy$.

Differentiating equation \eqref{second} leads to $(M/x)'=2C'/x^2$, and equation \eqref{second} itself gives $M\to1$ as $x\to2$ from above. Since $C$ is continuous, $M$ is continuous, and the derivative can be integrated range by range. For $x\ge4$,
\begin{align}
\frac{M(x)}{x}
&=\frac12+\int_2^3\frac{2\,dy}{y^2}
+\int_3^4\frac{2(y-2)}{y^2}\,dy+\int_4^x\frac{dy}{4}\nonumber\\
&=\frac12+\frac13+\left(2\ln\frac43-\frac13\right)+\frac{x}{4}-1
=\frac{x}{4}+2\ln\frac43-\frac12 .
\end{align}
The variance is $M-\nu^2$ with $\nu=x/2$:
\begin{equation}
\sigma^2=x\left(2\ln\frac43-\frac12\right)
=\left(4\ln\frac43-1\right)\nu .
\end{equation}
The numerical factor is 0.151. A Poisson distribution with the same average would have the factor 1, so the displacement number is more narrowly distributed than a Poisson number.

\subsection*{Problem 5: a Ge recoil in germanium}

A Ge atom in germanium recoils with 500~eV. Treat all Ge atoms as having one mass, and adopt the premises above with an assumed threshold $E_d=$ 15~eV.

(a) Find the average number of displaced atoms and its standard deviation. (b) Find both quantities for the sum over 100 independent recoils of this energy. (c) Repeat the average of part (a) with an assumed threshold of 20~eV.

\paragraph{Solution.}
(a) The recoil and the target atoms are of the same kind, as premise 1 requires. The ratio $T/E_d$ is 33.3, which lies above 4, so the last line of equation \eqref{kp} and equation \eqref{var} both apply:
\begin{equation}
\nu=\frac{T}{2E_d},
\qquad
\sigma=\sqrt{\left(4\ln\tfrac43-1\right)\frac{T}{2E_d}} .
\end{equation}
The average is 16.7 displaced atoms per recoil, with a standard deviation of 1.58. The average need not be a whole number, although the count in each cascade is a whole number.

(b) For independent recoils the averages add and the variances add. The sum has the average 1667 and the standard deviation 15.8. The relative standard deviation falls from 9.51\,\% for one recoil to 0.951\,\% for the sum, because it is divided by the square root of the number of recoils.

(c) The ratio of recoil energy to threshold is still above 4, and the average becomes 12.5. At fixed $T$ the displacement number is inversely proportional to $E_d$, so the two averages stand in the inverse ratio of the two thresholds.

These numbers are results of the model with its assumed thresholds and with electronic loss set to zero.